# The phase rule for a neutral jellium surface: a numerical check

```python
"""Phase rule for a neutral jellium surface.

Background of density nbar = kF^3/(3 pi^2) fills z < 0. Deep inside,
psi_k = sin(k z - gamma(k)), gamma continuous, gamma(0) = 0.
Result under test: excess electrons per area of the continuum states
    N = kF^2/(2 pi^2) * (<gamma> - pi/4),
    <gamma> = (2/kF^2) * integral_0^kF k gamma(k) dk,
so a neutral surface without surface states has <gamma> = pi/4.
Each surface state of energy e adds (kF^2 - 2 e)/(2 pi).
Internal units: Hartree atomic units. Printed units: nm, eV, MV/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

pi = np.pi
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9      # nm
KELVIN = const.k / const.e / HARTREE                         # Hartree per K


def gauss(lower, upper, count):
    """Gauss-Legendre nodes and weights on [lower, upper]."""
    x, w = np.polynomial.legendre.leggauss(count)
    half = 0.5 * (upper - lower)
    return lower + half * (x + 1), half * w


# ---------- inputs: rough values in the regime of aluminium ----------
lattice_nm = 0.405
work_eV = 4.2
field_MVcm = 10.0
temperature_K = 300.0
density_nm3 = 4 * 3 / lattice_nm**3
nbar = density_nm3 * BOHR**3
kF = (3 * pi**2 * nbar) ** (1 / 3)
EF = kF**2 / 2
work = work_eV / HARTREE
barrier = EF + work

# ---------- numerical waves for smooth surface potentials ----------
DEPTH, OUTSIDE, STEP = 60.0, 15.0, 0.02
z = np.linspace(-DEPTH, OUTSIDE, int(round((DEPTH + OUTSIDE) / STEP)) + 1)


def scatter(potential, k):
    """Numerov waves of unit inner amplitude and their phases gamma."""
    t = STEP**2 * (2 * potential[:, None] - k**2) / 12
    psi = np.zeros((len(z), len(k)))
    psi[-2] = 1e-10
    for i in range(len(z) - 2, 0, -1):
        psi[i - 1] = ((2 + 10 * t[i]) * psi[i]
                      - (1 - t[i + 1]) * psi[i + 1]) / (1 - t[i - 1])
    za, zb, ya, yb = z[0], z[50], psi[0], psi[50]
    det = np.sin(k * (za - zb))
    sin_part = (ya * np.cos(k * zb) - yb * np.cos(k * za)) / det
    cos_part = (yb * np.sin(k * za) - ya * np.sin(k * zb)) / det
    gamma = np.unwrap(np.arctan(-cos_part / sin_part), period=pi)
    return gamma, psi / np.hypot(sin_part, cos_part)


smooth_step = 1.2 * expit(z / 0.5)
bump = np.exp(-(z + 2) ** 2 / 2)
cases = {"hump": smooth_step + 0.2 * bump,
         "well": smooth_step - 0.7 * bump}

# norm of one wave: direct integral against the phase derivative
k0, dk = 0.5, 1e-3
g3, p3 = scatter(cases["hump"], np.array([k0 - dk, k0, k0 + dk]))
slope = (g3[2] - g3[0]) / (2 * dk)
norm_direct = simpson(p3[:, 1] ** 2, x=z)
norm_phase = (0.5 * (DEPTH + slope)
              - np.sin(2 * k0 * DEPTH + 2 * g3[1]) / (4 * k0))
assert abs(norm_direct - norm_phase) < 2e-5

# charge: integrated density against phases; box levels against phases
T_test = 0.02
report = {}
for name, potential in cases.items():
    k, w = gauss(0, kF, 240)
    gamma, psi = scatter(potential, k)
    density = (psi**2) @ (w * (kF**2 - k**2)) / pi**2
    direct = simpson(density, x=z) - nbar * DEPTH
    mean_phase = 2 / kF**2 * np.sum(w * k * gamma)
    from_phase = kF**2 / (2 * pi**2) * (mean_phase - pi / 4)
    # finite depth leaves a Friedel remainder of order 1e-5 or less
    assert abs(direct - from_phase) < 3e-5, (name, direct, from_phase)

    levels = eigh_tridiagonal(
        1 / STEP**2 + potential[1:-1],
        np.full(len(z) - 3, -0.5 / STEP**2),
        eigvals_only=True, select="v", select_range=(-2.0, 1.0))
    bound = levels[levels < 0]

    def filling(energy):
        return 2 * T_test * np.logaddexp(0, (EF - energy) / T_test)

    counted = filling(levels).sum() / (2 * pi)
    k, w = gauss(0, np.sqrt(2.0), 400)
    gamma, psi = scatter(potential, k)
    occupation = expit((EF - k**2 / 2) / T_test)
    bulk = DEPTH * np.sum(w * filling(k**2 / 2)) / (2 * pi**2)
    predicted = (bulk + np.sum(w * k * occupation * gamma) / pi**2
                 - filling(0.0) / (4 * pi)      # surface and box wall
                 + filling(bound).sum() / (2 * pi))
    # levels carry a finite-difference error of order STEP^2
    assert abs(counted - predicted) < 1e-4, (name, counted, predicted)
    report[name] = (mean_phase, direct / BOHR**2, from_phase / BOHR**2,
                    len(bound), counted / BOHR**2, predicted / BOHR**2)
assert report["hump"][3] == 0 and report["well"][3] == 1


# ---------- step barrier placed by the phase rule ----------
def mean_step_phase(height):
    s = np.sqrt(EF / height)
    return ((1 - 1 / (2 * s**2)) * np.arcsin(s)
            + np.sqrt(1 - s**2) / (2 * s))


def step_position(height):
    return 1.5 / kF * (pi / 4 - mean_step_phase(height))


kV = np.sqrt(2 * barrier)
average = quad(lambda q: 2 * q * np.arcsin(q / kV) / kF**2, 0, kF)[0]
assert abs(average - mean_step_phase(barrier)) < 1e-9
edge = step_position(barrier)
hard_wall = 3 * pi / (8 * kF)
assert abs(step_position(1e8 * EF) / hard_wall - 1) < 1e-3


def step_surface(position, depth):
    """Excess charge and dipole barrier from the density itself."""
    k, w = gauss(0, kF, 240)
    delta = np.arcsin(k / kV)
    kappa = np.sqrt(kV**2 - k**2)
    assert np.allclose(k * np.cos(delta), kappa * np.sin(delta))
    pieces = [gauss(-depth, 0, 300), gauss(0, position, 20),
              gauss(position, position + 25, 120)]
    charge = moment = spill = 0.0
    for number, (x, wx) in enumerate(pieces):
        x_rel = x[:, None] - position
        if number < 2:
            wave = np.sin(k * x_rel - delta)
        else:
            wave = -np.sin(delta) * np.exp(-kappa * x_rel)
        n = wave**2 @ (w * (kF**2 - k**2)) / pi**2
        excess = n - (nbar if number == 0 else 0.0)
        charge += np.sum(wx * excess)
        moment += np.sum(wx * excess * (x + depth))
        spill += np.sum(wx * n) if number > 0 else 0.0
    return charge, 4 * pi * moment, spill


charge, dipole, spill = step_surface(edge, 60.0)
dipole_deeper = step_surface(edge, 80.0)[1]
assert abs(charge) < 1e-5
assert abs(dipole - dipole_deeper) < 2e-4
misplaced = step_surface(0.0, 60.0)[0]
misplaced_rule = kF**2 / (2 * pi**2) * (average - pi / 4)
assert abs(misplaced - misplaced_rule) < 1e-5
volt_nm = const.e / const.epsilon_0 * 1e9       # V nm per electron
misplaced_nm2 = misplaced_rule / BOHR**2
misplaced_field = abs(misplaced_nm2) * volt_nm * 10   # MV/cm

# ---------- applied field and tunnelling ----------
field_Vnm = field_MVcm / 10
field_charge = field_Vnm / volt_nm              # electrons per nm^2
phase_shift = 2 * pi**2 * field_charge * BOHR**2 / kF**2
field_au = field_Vnm * BOHR / HARTREE
exponent = 2 * quad(
    lambda x: np.sqrt(max(0.0, 2 * (work - field_au * x))),
    0, work / field_au)[0]


# ---------- self-consistency of the assumed barrier ----------
def xc_energy_density(n):
    """Local exchange plus Wigner correlation, energy per volume."""
    radius = (3 / (4 * pi * n)) ** (1 / 3)
    fermi = (3 * pi**2 * n) ** (1 / 3)
    return n * (-3 * fermi / (4 * pi) - 0.44 / (radius + 7.8))


dn = 1e-4 * nbar
v_xc = (xc_energy_density(nbar + dn)
        - xc_energy_density(nbar - dn)) / (2 * dn)
own_barrier = dipole - v_xc


# ---------- ion planes with frozen uniform electrons ----------
def mean_inner_potential(spacing):
    """Ion sheet centred in a neutral uniform slab; result in volts."""
    x = np.linspace(0, spacing / 2, 4001)       # depth below slab face
    source = np.full_like(x, density_nm3 * volt_nm)
    field = cumulative_trapezoid(source, x, initial=0)
    potential = cumulative_trapezoid(field, x, initial=0)
    return simpson(potential, x=x) / (spacing / 2)


d111, d100 = lattice_nm / np.sqrt(3), lattice_nm / 2
face_step = mean_inner_potential(d111) - mean_inner_potential(d100)
face_formula = density_nm3 * volt_nm * (d111**2 - d100**2) / 24
assert abs(face_step / face_formula - 1) < 1e-5
face_shift = step_position(barrier + face_step / HARTREE) - edge

# ---------- temperature, bulk density held fixed ----------
T = temperature_K * KELVIN
k_low, w_low = gauss(0, 0.96 * kF, 80)
k_top, w_top = gauss(0.96 * kF, 1.04 * kF, 300)
k, w = np.r_[k_low, k_top], np.r_[w_low, w_top]


def occupied(mu):
    return expit((mu - k**2 / 2) / T)


mu_T = brentq(lambda mu: np.sum(w * k**2 * occupied(mu)) - kF**3 / 3,
              0.99 * EF, 1.01 * EF, xtol=1e-15)
wf = w * k * occupied(mu_T)
edge_T = ((pi / 4 * wf.sum() - np.sum(wf * np.arcsin(k / kV)))
          / np.sum(wf * k))
assert abs(edge_T - edge) < 1e-3 * edge

# ---------- output ----------
print("INPUTS (rough, regime of aluminium)")
print(f"lattice constant            {lattice_nm:.3f} nm")
print(f"work function               {work_eV:.2f} eV")
print("BULK")
print(f"electron density            {density_nm3:.1f} nm^-3")
print(f"Fermi wavenumber kF         {kF / BOHR:.3f} nm^-1")
print(f"Fermi energy                {EF * HARTREE:.3f} eV")
print(f"barrier height V0           {barrier * HARTREE:.3f} eV")
print("STEP BARRIER PLACED BY THE RULE")
print(f"ratio s = kF/kV             {kF / kV:.4f}")
print(f"pi/4                        {pi / 4:.5f} rad")
print(f"mean of arcsin(k/kV)        {average:.5f} rad")
print(f"part from position, 2kF*a/3 {2 * kF * edge / 3:.5f} rad")
print(f"step position a             {edge * BOHR:.5f} nm")
print(f"hard-wall position 3pi/8kF  {hard_wall * BOHR:.5f} nm")
for fraction in (0.25, 0.5, 0.75, 1.0):
    q = fraction * kF
    print(f"gamma at k = {fraction:.2f} kF        "
          f"{q * edge + np.arcsin(q / kV):.4f} rad")
print(f"net charge from density     {charge / BOHR**2:.1e} el/nm^2")
print(f"electrons beyond z = 0      {spill / BOHR**2:.3f} el/nm^2")
print("STEP PUT AT THE BACKGROUND EDGE INSTEAD")
print(f"excess electrons, rule      {misplaced_nm2:.4f} el/nm^2")
print(f"excess electrons, density   {misplaced / BOHR**2:.4f} el/nm^2")
print(f"size of outer field         {misplaced_field:.1f} MV/cm")
print(f"APPLIED FIELD               {field_MVcm:.1f} MV/cm")
print(f"induced surface charge      {field_charge:.5f} el/nm^2")
print(f"shift of mean phase         {phase_shift:.5f} rad")
print(f"tunnelling exponent         {exponent:.1f}")
print("SMOOTH TEST BARRIERS (charges in el/nm^2)")
for name, row in report.items():
    print(f"{name}: mean phase {row[0]:.5f} rad, surface states {row[3]}")
    print(f"  continuum: density {row[1]:.4f}, phases {row[2]:.4f}")
    print(f"  warm box: levels {row[4]:.3f}, phases {row[5]:.3f}")
print(f"norm of one wave: direct {norm_direct * BOHR:.6f} nm, "
      f"phase {norm_phase * BOHR:.6f} nm")
print("NEGLECTED EFFECTS")
print(f"dipole barrier of density   {dipole * HARTREE:.2f} eV")
print(f"bulk xc potential           {v_xc * HARTREE:.2f} eV")
print(f"barrier from own density    {own_barrier * HARTREE:.2f} eV")
print(f"own minus assumed barrier   "
      f"{(own_barrier - barrier) * HARTREE:.2f} eV")
print(f"(111)-(100) frozen step     {face_step:.2f} eV")
print(f"step shift if V0 rises so   {face_shift * BOHR:.5f} nm")
print(f"step shift at {temperature_K:.0f} K         "
      f"{(edge_T - edge) * BOHR:.2e} nm")
print("all tests passed")
```

Running it gives:

```
INPUTS (rough, regime of aluminium)
lattice constant            0.405 nm
work function               4.20 eV
BULK
electron density            180.6 nm^-3
Fermi wavenumber kF         17.488 nm^-1
Fermi energy                11.652 eV
barrier height V0           15.852 eV
STEP BARRIER PLACED BY THE RULE
ratio s = kF/kV             0.8574
pi/4                        0.78540 rad
mean of arcsin(k/kV)        0.62959 rad
part from position, 2kF*a/3 0.15581 rad
step position a             0.01336 nm
hard-wall position 3pi/8kF  0.06737 nm
gamma at k = 0.25 kF        0.2744 rad
gamma at k = 0.50 kF        0.5599 rad
gamma at k = 0.75 kF        0.8737 rad
gamma at k = 1.00 kF        1.2638 rad
net charge from density     5.3e-04 el/nm^2
electrons beyond z = 0      2.491 el/nm^2
STEP PUT AT THE BACKGROUND EDGE INSTEAD
excess electrons, rule      -2.4141 el/nm^2
excess electrons, density   -2.4141 el/nm^2
size of outer field         436.8 MV/cm
APPLIED FIELD               10.0 MV/cm
induced surface charge      0.05526 el/nm^2
shift of mean phase         0.00357 rad
tunnelling exponent         58.8
SMOOTH TEST BARRIERS (charges in el/nm^2)
hump: mean phase -0.81607 rad, surface states 0
  continuum: density -24.8128, phases -24.8131
  warm box: levels 538.183, phases 538.177
well: mean phase -1.05682 rad, surface states 1
  continuum: density -28.5420, phases -28.5433
  warm box: levels 619.082, phases 619.075
norm of one wave: direct 1.531142 nm, phase 1.531142 nm
NEGLECTED EFFECTS
dipole barrier of density   1.77 eV
bulk xc potential           -9.31 eV
barrier from own density    11.08 eV
own minus assumed barrier   -4.77 eV
(111)-(100) frozen step     1.86 eV
step shift if V0 rises so   0.00361 nm
step shift at 300 K         -4.93e-07 nm
all tests passed
```
